# Dipolar anisotropy of thin films: lattice sums against the continuum value: a program that tests the result

```python
# Dipolar anisotropy of ferromagnetic films, discrete lattice against continuum.
# Result under test, lengths in units of the in-plane spacing a:
#   [E(normal) - E(in-plane)] / (alpha^2 m^2 / a^3)
#       = (3/4) [N S0 + 2 sum_{n=1}^{N-1} (N-n) T_n]
# S0: sum of 1/r^3 over one layer without the origin (square 9.034, triangular 11.034)
# T_n: sum of (rho^2 - 2 z^2)/r^5 over a layer at height z = n d
# Continuum value: N 2 pi/(A d), A = cell area, d = layer spacing, N = number of layers.
# Atomic units: mu0/(4 pi) = alpha^2, Bohr magneton = 1/2.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

SQUARE = np.eye(2)
TRIANGULAR = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
# name: (cell rows, layer spacing, fractional shift of layer n along a1 + a2)
FILMS = {
    "sc(001)": (SQUARE, 1.0, lambda n: 0.0),
    "fcc(001)": (SQUARE, 1 / np.sqrt(2), lambda n: (n % 2) / 2),
    "bcc(001)": (SQUARE, 0.5, lambda n: (n % 2) / 2),
    "fcc(111)": (TRIANGULAR, np.sqrt(2 / 3), lambda n: (n % 3) / 3),
    "hcp(0001)": (TRIANGULAR, np.sqrt(2 / 3), lambda n: (n % 2) / 3),
}
CUBIC = ["sc(001)", "fcc(001)", "bcc(001)", "fcc(111)"]


def area(cell):
    return abs(np.linalg.det(cell))


def layer_points(cell, shift, half_width):
    k = np.arange(-half_width, half_width + 1) + shift
    i, j = np.meshgrid(k, k, indexing="ij")
    x = i * cell[0, 0] + j * cell[1, 0]
    y = i * cell[0, 1] + j * cell[1, 1]
    return x.ravel(), y.ravel()


def shell_term(r_squared, cell):
    """Contribution of one site at distance r to the fast form of S0."""
    p = np.pi * r_squared / area(cell)
    upper = np.exp(-p) / p + np.sqrt(np.pi) * erfc(np.sqrt(p)) / (2 * p**1.5)
    lower = 2 * np.exp(-p) - 2 * np.sqrt(np.pi * p) * erfc(np.sqrt(p))
    return 2 * np.pi * (upper + lower) / area(cell)**1.5


def constant_term(cell):
    return 2 * np.pi * (4 / 3) / area(cell)**1.5


def fast_sum(cell):
    x, y = layer_points(cell, 0.0, 7)
    r2 = x**2 + y**2
    return constant_term(cell) + shell_term(r2[r2 > 0.5], cell).sum()


def truncated_sum(cell, cutoff):
    x, y = layer_points(cell, 0.0, int(1.16 * cutoff) + 2)
    r2 = x**2 + y**2
    return np.sum(r2[(r2 > 0.5) & (r2 <= cutoff**2)]**-1.5)


def interlayer(name, n):
    """T_n from the reciprocal-space series."""
    cell, d, shift = FILMS[name]
    recip = 2 * np.pi * np.linalg.inv(cell).T
    k = np.arange(-12, 13)
    h, l = np.meshgrid(k, k, indexing="ij")
    g = np.hypot(h * recip[0, 0] + l * recip[1, 0], h * recip[0, 1] + l * recip[1, 1])
    phase = np.cos(2 * np.pi * (h + l) * shift(n))
    return -2 * np.pi / area(cell) * np.sum(g * phase * np.exp(-g * n * d))


S0 = {name: fast_sum(FILMS[name][0]) for name in FILMS}
T = {name: np.array([interlayer(name, n) for n in range(1, 41)]) for name in FILMS}


def anisotropy(name, layers):
    n = np.arange(1, layers)
    return 0.75 * (layers * S0[name] + 2 * np.sum((layers - n) * T[name][:layers - 1]))


def continuum(name):
    cell, d, _ = FILMS[name]
    return 2 * np.pi / (area(cell) * d)


def ratio(name, layers):
    return anisotropy(name, layers) / (layers * continuum(name))


# Monolayer sums: direct summation with integrated tail, and zeta-function products
s = mp.mpf(3) / 2
beta = mp.mpf(4)**-s * (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4))
l_three = mp.mpf(3)**-s * (mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3))
products = {"square": float(4 * mp.zeta(s) * beta),
            "triangular": float(6 * mp.zeta(s) * l_three)}
for label, cell in (("square", SQUARE), ("triangular", TRIANGULAR)):
    value = fast_sum(cell)
    direct = truncated_sum(cell, 800.0) + 2 * np.pi / (area(cell) * 800.0)
    assert abs(value - direct) < 2e-6
    assert abs(value - products[label]) < 1e-10
assert round(fast_sum(SQUARE), 3) == 9.034
assert round(fast_sum(TRIANGULAR), 3) == 11.034


# Whole films from the pair energy: full tensor, disks of two radii, 1/L extrapolation
def direct_layer_tensor(name, n, cutoff):
    cell, d, shift = FILMS[name]
    x, y = layer_points(cell, shift(n), int(1.16 * cutoff) + 3)
    rho2 = x**2 + y**2
    keep = (rho2 <= cutoff**2) & (rho2 + (n * d)**2 > 1e-6)
    r = np.array([x[keep], y[keep], np.full(keep.sum(), n * d)])
    r2 = np.sum(r**2, axis=0)
    return np.eye(3) * np.sum(r2**-1.5) - 3 * (r * r2**-2.5) @ r.T


for name in FILMS:
    tensors = {n: 2 * direct_layer_tensor(name, n, 300.0)
               - direct_layer_tensor(name, n, 150.0) for n in range(-2, 3)}
    for layers in (1, 3):
        total = sum((layers - abs(n)) * tensors[n] for n in range(1 - layers, layers))
        assert abs((total[2, 2] - total[0, 0]) / 2 - anisotropy(name, layers)) < 3e-4
        assert abs(total[0, 0] - total[1, 1]) < 3e-4
        assert np.max(np.abs(total - np.diag(np.diag(total)))) < 3e-4


# Exterior of a unit sphere inside a slab |z| < 3: integral of the dipole kernel
def plane_integral(z):
    start = np.sqrt(max(1 - z * z, 0.0))
    kernel = lambda q: 2 * np.pi * q * (q * q - 2 * z * z) / (q * q + z * z)**2.5
    return quad(kernel, start, np.inf, epsabs=1e-10)[0]


exterior = 2 * (quad(plane_integral, 0, 1)[0] + quad(plane_integral, 1, 3)[0])
assert abs(exterior - 8 * np.pi / 3) < 1e-6

# Bulk limit: equals the continuum in cubic crystals, not in hcp with ideal c/a
bulk_sum = {name: S0[name] + 2 * T[name].sum() for name in FILMS}
bulk_ratio = {name: 0.75 * bulk_sum[name] / continuum(name) for name in FILMS}
for name in CUBIC:
    assert abs(bulk_ratio[name] - 1) < 1e-9
assert abs(bulk_ratio["hcp(0001)"] - 1) > 1e-4


# Interior sum with a smooth spherical cutoff, extrapolated in 1/width^2
def spherical_sum(name, width):
    cell, d, shift = FILMS[name]
    reach, total = 5 * width, 0.0
    for n in range(-int(reach / d) - 1, int(reach / d) + 2):
        x, y = layer_points(cell, shift(n), int(1.16 * reach) + 2)
        z2 = (n * d)**2
        r2 = x**2 + y**2 + z2
        r2 = r2[r2 > 1e-6]
        total += np.sum((r2 - 3 * z2) * r2**-2.5 * np.exp(-r2 / width**2))
    return total


interior = {}
for name in ("fcc(111)", "hcp(0001)"):
    interior[name] = (4 * spherical_sum(name, 12.0) - spherical_sum(name, 6.0)) / 3
    expected = bulk_sum[name] - 4 * continuum(name) / 3
    assert abs(interior[name] - expected) < 1e-4

# Surface constant kappa: ratio = 1 + kappa/N up to a remainder that decays
# exponentially with N (not negligible for the thinnest films)
orders = np.arange(1, 41)
kappa = {name: -1.5 * np.sum(orders * T[name]) / continuum(name) for name in CUBIC}
for name in CUBIC:
    for layers in (5, 10):
        assert abs(ratio(name, layers) - 1 - kappa[name] / layers) < 1e-5

# Worked example with round model parameters
spacing_angstrom, moment_bohr_magnetons = 2.5, 2.0
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
unit_hartree = (const.alpha**2 * (moment_bohr_magnetons / 2)**2
                / (spacing_angstrom / bohr)**3)
unit_ev = unit_hartree * hartree
mu_b = const.physical_constants["Bohr magneton"][0]
unit_si = (const.mu_0 / (4 * np.pi) * (moment_bohr_magnetons * mu_b)**2
           / (spacing_angstrom * 1e-10)**3 / const.e)
assert abs(unit_ev / unit_si - 1) < 1e-7

print("Monolayer sums, dimensionless (a = 1)")
for label, cell, shells in (("square", SQUARE, ((1, 4), (2, 4), (4, 4))),
                            ("triangular", TRIANGULAR, ((1, 6), (3, 6), (4, 6)))):
    print(f"{label}: S0 = {fast_sum(cell):.6f}, constant term = {constant_term(cell):.6f}")
    for r2, count in shells:
        print(f"  shell r^2 = {r2}, {count} sites: {count * shell_term(r2, cell):.6f}")
    for cutoff in (10.0, 100.0):
        bare = truncated_sum(cell, cutoff)
        tail = 2 * np.pi / (area(cell) * cutoff)
        print(f"  direct, L = {cutoff:.0f}: {bare:.5f}; with tail {bare + tail:.5f}")
print("Film constants (a = 1): T_1, T_2, continuum 2pi/(Ad), kappa")
for name in CUBIC:
    print(f"  {name}: {T[name][0]:.6f}, {T[name][1]:.6f}, "
          f"{continuum(name):.5f}, {kappa[name]:.5f}")
print("Discrete/continuum ratio: " + ", ".join(CUBIC))
for layers in (1, 2, 3, 5, 10):
    print(f"  N = {layers}: " + ", ".join(f"{ratio(c, layers):.5f}" for c in CUBIC))
print(f"hcp ideal c/a: bulk discrete/continuum ratio = {bulk_ratio['hcp(0001)']:.6f}")
print(f"hcp interior spherical sum (a = 1) = {interior['hcp(0001)']:.5f}")
print(f"Example: a = {spacing_angstrom} angstrom, m = {moment_bohr_magnetons} Bohr magnetons")
print(f"alpha^2 m^2/a^3 = {unit_ev:.5e} eV")
for name in ("fcc(001)", "fcc(111)"):
    print(f"{name}: continuum = {continuum(name) * unit_ev:.4e} eV per atom")
    for layers in (1, 2, 5, 10):
        per_atom = anisotropy(name, layers) / layers * unit_ev
        print(f"  N = {layers}: discrete = {per_atom:.4e} eV per atom")
for name in ("fcc(001)", "fcc(111)"):
    print(f"{name} monolayer: {anisotropy(name, 1) * unit_hartree:.4e} hartree per atom")
print("checks complete")
```

It prints:

```
Monolayer sums, dimensionless (a = 1)
square: S0 = 9.033622, constant term = 8.377580
  shell r^2 = 1, 4 sites: 0.641844
  shell r^2 = 2, 4 sites: 0.014183
  shell r^2 = 4, 4 sites: 0.000014
  direct, L = 10: 8.40785; with tail 9.03617
  direct, L = 100: 8.97079; with tail 9.03362
triangular: S0 = 11.034176, constant term = 10.394956
  shell r^2 = 1, 6 sites: 0.639061
  shell r^2 = 3, 6 sites: 0.000156
  shell r^2 = 4, 6 sites: 0.000003
  direct, L = 10: 10.31304; with tail 11.03856
  direct, L = 100: 10.96164; with tail 11.03419
Film constants (a = 1): T_1, T_2, continuum 2pi/(Ad), kappa
  sc(001): -0.327465, -0.000555, 6.28319, 0.07844
  fcc(001): 1.429414, -0.022633, 8.88577, -0.23378
  bcc(001): 4.176388, -0.327465, 12.56637, -0.42452
  fcc(111): 0.405633, 0.001129, 8.88577, -0.06885
Discrete/continuum ratio: sc(001), fcc(001), bcc(001), fcc(111)
  N = 1: 1.07831, 0.76248, 0.53915, 0.93134
  N = 2: 1.03922, 0.88313, 0.78841, 0.96557
  N = 3: 1.02615, 0.92207, 0.85847, 0.97705
  N = 5: 1.01569, 0.95324, 0.91510, 0.98623
  N = 10: 1.00784, 0.97662, 0.95755, 0.99311
hcp ideal c/a: bulk discrete/continuum ratio = 0.999429
hcp interior spherical sum (a = 1) = -0.00676
Example: a = 2.5 angstrom, m = 2.0 Bohr magnetons
alpha^2 m^2/a^3 = 1.37425e-05 eV
fcc(001): continuum = 1.2211e-04 eV per atom
  N = 1: discrete = 9.3108e-05 eV per atom
  N = 2: discrete = 1.0784e-04 eV per atom
  N = 5: discrete = 1.1640e-04 eV per atom
  N = 10: discrete = 1.1926e-04 eV per atom
fcc(111): continuum = 1.2211e-04 eV per atom
  N = 1: discrete = 1.1373e-04 eV per atom
  N = 2: discrete = 1.1791e-04 eV per atom
  N = 5: discrete = 1.2043e-04 eV per atom
  N = 10: discrete = 1.2127e-04 eV per atom
fcc(001) monolayer: 3.4217e-06 hartree per atom
fcc(111) monolayer: 4.1794e-06 hartree per atom
checks complete
```
